**Hard-disc scattering in a two-dimensional channel**

For a hard disc of radius a and wavevector k with ka ≪ 1, the cross-section length λ obeys kλ ≃ π²/(L² + π²/4), where L = ln(ka/2) + γ and γ is Euler's constant. For a disc of finite height V₀, first Born theory gives the constant π²u² instead, with u = mV₀a²/ħ² and m the channel mass. The program asserts that the angular-wave sums for λ and for the transport length agree with a point-source solution of the boundary problem. It also asserts the low-energy law, the finite-disc matching against radial integration, and the first and second Born terms against direct integrals. The thermal average behind the mobility is compared with a sum over the wavevector plane. For a 5 nm disc and a mass of 0.07 electron masses, the output shows λ falling from 70 nm at 0.1 meV to 38 nm at 3 meV, while kλ rises from 0.95 to 2.80. For a weak disc with u = 0.1, the ratio of λ to its first Born value drops from 0.61 at ka = 0.1 to 0.07 at ka = 10⁻¹². The output also sizes neglected effects, the largest of which is a charge on the defect.

## Verification by program

```python
"""Low-energy scattering by a hard disc in a two-dimensional channel.

Result under test: for k*a << 1 the cross-section length lam obeys
    k*lam = pi^2 / (L^2 + pi^2/4),   L = ln(k*a/2) + Euler gamma,
whereas first Born theory for a disc of finite height V0 gives the constant
    k*lam = pi^2 u^2,   u = m V0 a^2 / hbar^2.
The logarithm first enters the amplitude at second order in V0.

Symbols: k wavevector, a disc radius, x = k*a, m channel mass,
delta_m phase shift of angular order m, lam_tr momentum-loss length.
Functions named *_sum return the dimensionless products k*lam or k*lam_tr.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import (hankel1, iv, ivp, jv, jvp, loggamma, yv, yvp)

GAMMA = np.euler_gamma
ORDERS = np.arange(13)[:, None]


def hard_phases(x):
    x = np.atleast_1d(np.asarray(x, dtype=float))
    return np.arctan(jv(ORDERS, x) / yv(ORDERS, x))


def soft_phases(x, u, mass_ratio=1.0):
    """Disc of finite height; mass_ratio = mass inside / mass outside."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    inner = np.sqrt(mass_ratio * (2 * u - x**2) + 0j)
    slope = (inner * ivp(ORDERS, inner) / iv(ORDERS, inner)).real / mass_ratio
    top = x * jvp(ORDERS, x) - slope * jv(ORDERS, x)
    bottom = x * yvp(ORDERS, x) - slope * yv(ORDERS, x)
    return np.arctan(top / bottom)


def total_sum(phases):
    s = np.sin(phases)**2
    return 4 * (s[0] + 2 * s[1:].sum(axis=0))


def transport_sum(phases):
    return 4 * (np.sin(np.diff(phases, axis=0))**2).sum(axis=0)


def log_term(x):
    return np.log(x / 2) + GAMMA


def low_energy_sum(x):
    return np.pi**2 / (log_term(x)**2 + np.pi**2 / 4)


def wall_parameter(u, mass_ratio=1.0):
    """Logarithmic slope g of the zero-energy wave at the disc edge."""
    s = np.sqrt(2 * u * mass_ratio)
    return s * iv(1, s) / iv(0, s) / mass_ratio


# Hard disc without angular waves: point sources inside cancel the plane
# wave on the rim; the far field is then integrated over angle.
def point_source_sums(x):
    t_src = 2 * np.pi * np.arange(32) / 32
    t_rim = 2 * np.pi * np.arange(128) / 128
    src = 0.4 * np.exp(1j * t_src)
    rim = np.exp(1j * t_rim)
    matrix = hankel1(0, x * abs(rim[:, None] - src[None, :]))
    strength = np.linalg.lstsq(matrix, -np.exp(1j * x * rim.real),
                               rcond=None)[0]
    projection = (rim[:, None] * src.conj()[None, :]).real
    far = np.exp(-1j * x * projection) @ strength
    density = 2 / np.pi * abs(far)**2
    return (2 * np.pi * density.mean(),
            2 * np.pi * (density * (1 - rim.real)).mean())


for x in (0.2, 0.7, 2.0):
    total, transport = point_source_sums(x)
    assert abs(total / total_sum(hard_phases(x))[0] - 1) < 1e-6
    assert abs(transport / transport_sum(hard_phases(x))[0] - 1) < 1e-6

# Low-energy law and its first correction.
for x in (1e-1, 1e-2, 1e-3):
    assert abs(total_sum(hard_phases(x))[0] / low_energy_sum(x) - 1) < x**2
x = 0.01
cot_zero = 1 / np.tan(hard_phases(x)[0, 0])
correction = (np.pi / 2 * cot_zero - log_term(x)) / (x**2 / 4)
assert abs(correction - 1) < 1e-3


# Finite disc: integrate the radial equation and read off the phase.
def integrated_tangent(x, u):
    def equation(r, y, potential):
        return [y[1], (potential - x**2) * y[0] - y[1] / r]

    r0 = 1e-4
    c = 2 * u - x**2
    options = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    inside = solve_ivp(equation, (r0, 1), [1 + c * r0**2 / 4, c * r0 / 2],
                       args=(2 * u,), **options).y[:, -1]
    value, slope = solve_ivp(equation, (1, 3), inside,
                             args=(0.0,), **options).y[:, -1]
    z = 3 * x
    return ((x * jvp(0, z) * value - slope * jv(0, z))
            / (x * yvp(0, z) * value - slope * yv(0, z)))


exact = np.tan(soft_phases(0.5, 2.0)[0, 0])
assert abs(integrated_tangent(0.5, 2.0) / exact - 1) < 1e-6
g = wall_parameter(2.0)
law = -np.pi / 2 * g / (1 - g * log_term(1e-3))
assert abs(integrated_tangent(1e-3, 2.0) / law - 1) < 1e-5
reduced = low_energy_sum(1e-3 * np.exp(-1 / g))
assert abs(total_sum(soft_phases(1e-3, 2.0))[0] / reduced - 1) < 1e-5


# First Born theory from the Fourier integral of the potential.
def disc_transform(q, radius=1.0):
    n = 40
    t = np.pi * np.arange(1, n + 1) / (n + 1)
    weights = 2 * np.pi / (n + 1) * np.sin(t)**2
    return radius**2 * np.cos(np.multiply.outer(q * radius, np.cos(t))) @ weights


ANGLES = 2 * np.pi * np.arange(64) / 64


def born_sum(x, u):
    q = 2 * x * np.sin(ANGLES / 2)
    return np.mean((u * disc_transform(q))**2)


h = 1e-3
weak = 0.5 * (total_sum(soft_phases(0.8, h))
              + total_sum(soft_phases(0.8, -h)))[0]
assert abs(weak / born_sum(0.8, h) - 1) < 1e-4
assert abs(born_sum(1e-4, 0.3) / (np.pi * 0.3)**2 - 1) < 1e-6
curvature = (1 - born_sum(0.05, 1.0) / np.pi**2) / 0.05**2
assert abs(curvature - 0.5) < 0.01


def balanced_born_sum(x):
    """Core and wider disc of opposite sign, with zero total integral."""
    q = 2 * x * np.sin(ANGLES / 2)
    return np.mean((disc_transform(q) - disc_transform(q, 2.0) / 4)**2)


power = np.log2(balanced_born_sum(0.02) / balanced_born_sum(0.01))
assert abs(power - 4) < 0.01

# Second order in V0: finite difference, Green-function integral, closed form.
x = 0.01
second_numeric = (np.tan(soft_phases(x, h)[0, 0])
                  + np.tan(soft_phases(x, -h)[0, 0])) / (2 * h**2)


def inner_weight(r):
    return quad(lambda s: s * jv(0, x * s)**2, 0, r)[0]


double_integral = 2 * quad(lambda r: r * jv(0, x * r) * yv(0, x * r)
                           * inner_weight(r), 0, 1)[0]
second_green = -np.pi**2 * double_integral
second_closed = -np.pi / 2 * (log_term(x) - 0.25)
assert abs(second_numeric / second_green - 1) < 1e-3
assert abs(second_closed / second_green - 1) < 1e-3

# A weak disc leaves Born theory as the energy falls.
weak_u = 0.1
weak_g = wall_parameter(weak_u)
weak_x = np.array([1e-1, 1e-3, 1e-6, 1e-12])
weak_exact = total_sum(soft_phases(weak_x, weak_u))
weak_ratio = weak_exact / np.array([born_sum(v, weak_u) for v in weak_x])
weak_law = low_energy_sum(weak_x * np.exp(-1 / weak_g))
assert np.all(abs(weak_exact[1:] / weak_law[1:] - 1) < 1e-4)
assert np.all(np.diff(weak_ratio) < 0) and weak_ratio[-1] < 0.2

# Worked example: rough GaAs-type channel, lengths in nm, energies in eV.
mass, radius, width = 0.07, 5.0, 10.0
temperature = 10.0
defects_cm2, electrons_cm2 = 1e9, 1e9
wall, wall_mass, permittivity = 0.25, 0.09, 13.0
h2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
kT = sc.k * temperature / sc.e
defects, electrons = defects_cm2 * 1e-14, electrons_cm2 * 1e-14


def wavevector(energy, m=mass):
    return np.sqrt(2 * m * energy / h2)


y_nodes, y_weights = np.polynomial.legendre.leggauss(200)
y_nodes, y_weights = 3.5 * (y_nodes + 1), 3.5 * y_weights


def inverse_average(thermal_x, phase_function):
    inverse = 1 / transport_sum(phase_function(thermal_x * y_nodes))
    return np.sum(y_weights * 2 * y_nodes**3 * np.exp(-y_nodes**2) * inverse)


mobility_unit = sc.e / (sc.hbar * defects_cm2 * 1e4) * 1e4


def mobility(T, phase_function=hard_phases, m=mass):
    thermal_x = radius * wavevector(sc.k * T / sc.e, m)
    return mobility_unit * inverse_average(thermal_x, phase_function)


# Thermal average checked by a sum over the wavevector plane.
k_thermal = wavevector(kT)
grid = (np.arange(120) + 0.5) * 0.05
kx, ky = [v.ravel() for v in np.meshgrid(grid, grid)]
occupation = np.exp(-kx**2 - ky**2)
plane = transport_sum(hard_phases(radius * k_thermal * np.hypot(kx, ky)))
plane_average = np.sum(2 * kx**2 * occupation / plane) / occupation.sum()
assert abs(plane_average
           / inverse_average(radius * k_thermal, hard_phases) - 1) < 1e-3

energies = np.array([0.1, 0.3, 1.0, 3.0]) * 1e-3
ks = wavevector(energies)
phases = hard_phases(ks * radius)
lengths = total_sum(phases) / ks
transport_lengths = transport_sum(phases) / ks
scale = 2 * h2 * np.exp(-2 * GAMMA) / (mass * radius**2)
law_lengths = 4 * np.pi**2 / (ks * (np.log(energies / scale)**2 + np.pi**2))
assert np.all(abs(law_lengths / lengths - 1) < (ks * radius)**2)
u_wall = mass * wall * radius**2 / h2
born_lengths = np.array([born_sum(k * radius, u_wall) for k in ks]) / ks

# Sizes of neglected effects.
ratio = wall_mass / mass
effective_radius = radius * np.exp(-1 / wall_parameter(u_wall, ratio))
mobility_hard = mobility(temperature)
mobility_wall = mobility(temperature, lambda v: soft_phases(v, u_wall, ratio))
mobility_heavy = mobility(temperature, m=1.1 * mass)
subband_gap = 3 * np.pi**2 * h2 / (2 * mass * width**2)
degeneracy = np.pi * h2 * electrons / (mass * kT)
screening = sc.e * electrons * 1e9 / (2 * sc.epsilon_0 * permittivity * kT)
screening_factor = 1 / (1 + screening / (2 * k_thermal))**2
bohr = permittivity * sc.physical_constants["Bohr radius"][0] * 1e9 / mass
eta = 1 / (k_thermal * bohr)
coulomb_phases = loggamma(np.arange(20001) + 0.5 + 1j * eta).imag
coulomb_sum = 2 * np.pi * eta * np.tanh(np.pi * eta)
assert abs(transport_sum(coulomb_phases) / coulomb_sum - 1) < 1e-3
thermal_length = transport_sum(hard_phases(radius * k_thermal))[0] / k_thermal
free_path = 1 / (defects * thermal_length)
heating_field = kT / (free_path * 1e-7)
deformation, density, sound = 7.0, 5300.0, 5200.0
z = (np.arange(400) + 0.5) / 400
overlap = np.mean(4 * np.sin(np.pi * z)**4) / (width * 1e-9)
phonon_rate = (mass * sc.m_e * (deformation * sc.e)**2 * kT * sc.e * overlap
               / (sc.hbar**3 * density * sound**2))
phonon_mobility = sc.e / (mass * sc.m_e * phonon_rate) * 1e4
phonon_ratio = sc.hbar * sound * 2 * np.pi / (width * 1e-9) / (kT * sc.e)

print(f"channel mass = {mass} m_e, disc radius = {radius} nm")
print(f"well width = {width} nm, temperature = {temperature} K")
print(f"defect density = {defects_cm2:.1e} cm^-2")
print(f"electron density = {electrons_cm2:.1e} cm^-2")
print(f"thermal energy kT = {kT * 1e3:.4f} meV")
print(f"logarithm scale energy E_a = {scale * 1e3:.2f} meV")
for i, energy in enumerate(energies):
    print(f"E = {energy * 1e3:.1f} meV: k = {ks[i]:.5f} nm^-1, "
          f"ka = {ks[i] * radius:.4f}, delta_0 = {phases[0, i]:.4f} rad")
    print(f"  lam all waves = {lengths[i]:.2f} nm, "
          f"low-energy law = {law_lengths[i]:.2f} nm")
    print(f"  lam_tr = {transport_lengths[i]:.2f} nm, "
          f"k*lam = {ks[i] * lengths[i]:.4f}")
    print(f"  first Born lam, finite wall = {born_lengths[i]:.0f} nm")
print(f"wall height = {wall} eV, mass in wall = {wall_mass} m_e")
print(f"wall strength u = {u_wall:.3f} (channel mass)")
print(f"first Born k*lam at zero energy = {(np.pi * u_wall)**2:.1f}")
print(f"weak disc: u = {weak_u}, g = {weak_g:.5f}")
for v, r in zip(weak_x, weak_ratio):
    print(f"  ka = {v:.0e}: lam / first Born lam = {r:.4f}")
print(f"second-order coefficient of tan delta_0, ka = {x}:")
print(f"  finite difference = {second_numeric:.4f}")
print(f"  Green integral = {second_green:.4f}, closed = {second_closed:.4f}")
for T in (5.0, 10.0, 20.0):
    print(f"hard-disc mobility at {T:.0f} K = {mobility(T):.4e} cm2/Vs")
print("sizes of neglected effects at the example temperature:")
print(f"effective radius with finite wall = {effective_radius:.3f} nm")
print(f"mobility with finite wall = {mobility_wall:.4e} cm2/Vs")
print(f"mobility ratio, 10% heavier mass = {mobility_heavy / mobility_hard:.4f}")
print(f"gap to second subband, infinite well = {subband_gap * 1e3:.1f} meV")
print(f"degeneracy parameter = {degeneracy:.4f}")
print(f"relative permittivity = {permittivity}")
print(f"screening wavevector = {screening:.5f} nm^-1")
print(f"rate factor, long-wavelength screening (overstates effect) = {screening_factor:.3f}")
print(f"lam_tr at E = kT: neutral disc = {thermal_length:.2f} nm")
print(f"lam_tr at E = kT: bare unit charge = {coulomb_sum / k_thermal:.1f} nm")
print(f"mean free path at E = kT = {free_path:.0f} nm")
print(f"k times mean free path = {k_thermal * free_path:.1f}")
print(f"mean defect spacing = {defects**-0.5:.1f} nm")
print(f"field gaining kT per free path = {heating_field:.2f} V/cm")
print(f"phonon inputs: {deformation} eV, {density} kg/m3, {sound} m/s")
print(f"deformation-potential mobility, infinite well, equipartition = {phonon_mobility:.2e} cm2/Vs")
print(f"phonon energy at 2 pi/width over kT = {phonon_ratio:.2f}")
print("no test failed")
```

Printed output:

```
channel mass = 0.07 m_e, disc radius = 5.0 nm
well width = 10.0 nm, temperature = 10.0 K
defect density = 1.0e+09 cm^-2
electron density = 1.0e+09 cm^-2
thermal energy kT = 0.8617 meV
logarithm scale energy E_a = 27.45 meV
E = 0.1 meV: k = 0.01355 nm^-1, ka = 0.0678, delta_0 = -0.5103 rad
  lam all waves = 70.41 nm, low-energy law = 70.35 nm
  lam_tr = 69.50 nm, k*lam = 0.9543
  first Born lam, finite wall = 23948 nm
E = 0.3 meV: k = 0.02348 nm^-1, ka = 0.1174, delta_0 = -0.6085 rad
  lam all waves = 55.71 nm, low-energy law = 55.56 nm
  lam_tr = 54.00 nm, k*lam = 1.3079
  first Born lam, finite wall = 13763 nm
E = 1.0 meV: k = 0.04286 nm^-1, ka = 0.2143, delta_0 = -0.7624 rad
  lam all waves = 44.74 nm, low-energy law = 44.19 nm
  lam_tr = 41.45 nm, k*lam = 1.9175
  first Born lam, finite wall = 7419 nm
E = 3.0 meV: k = 0.07424 nm^-1, ka = 0.3712, delta_0 = -0.9721 rad
  lam all waves = 37.75 nm, low-energy law = 36.00 nm
  lam_tr = 32.29 nm, k*lam = 2.8025
  first Born lam, finite wall = 4093 nm
wall height = 0.25 eV, mass in wall = 0.09 m_e
wall strength u = 5.741 (channel mass)
first Born k*lam at zero energy = 325.3
weak disc: u = 0.1, g = 0.09758
  ka = 1e-01: lam / first Born lam = 0.6147
  ka = 1e-03: lam / first Born lam = 0.3325
  ka = 1e-06: lam / first Born lam = 0.1703
  ka = 1e-12: lam / first Born lam = 0.0692
second-order coefficient of tan delta_0, ka = 0.01:
  finite difference = 7.8084
  Green integral = 7.8082, closed = 7.8086
hard-disc mobility at 5 K = 9.8675e+05 cm2/Vs
hard-disc mobility at 10 K = 8.1520e+05 cm2/Vs
hard-disc mobility at 20 K = 6.7515e+05 cm2/Vs
sizes of neglected effects at the example temperature:
effective radius with finite wall = 3.384 nm
mobility with finite wall = 1.0114e+06 cm2/Vs
mobility ratio, 10% heavier mass = 0.9742
gap to second subband, infinite well = 161.2 meV
degeneracy parameter = 0.0397
relative permittivity = 13.0
screening wavevector = 0.00808 nm^-1
rate factor, long-wavelength screening (overstates effect) = 0.824
lam_tr at E = kT: neutral disc = 42.83 nm
lam_tr at E = kT: bare unit charge = 403.8 nm
mean free path at E = kT = 2335 nm
k times mean free path = 92.9
mean defect spacing = 316.2 nm
field gaining kT per free path = 3.69 V/cm
phonon inputs: 7.0 eV, 5300.0 kg/m3, 5200.0 m/s
deformation-potential mobility, infinite well, equipartition = 2.54e+06 cm2/Vs
phonon energy at 2 pi/width over kT = 2.50
no test failed
```
